# Virtual-ground and Sawyer-Tower measurement of small ferroelectric capacitors: test program

```python
"""
Result under test: cable capacitance Cc on the sense node takes charge Cc*v.
Sawyer-Tower (ST) uses the node voltage v as its signal and reads
    Cs*v = Q*Cs/(Cs+Cc).
A virtual-ground integrator (VG) keeps v near zero and reads
    -Cf*u = Q - (Cf+Cc)*v, with v about i/(Cf*wt) - u/A0.
Q: film charge, i: film current, u: amplifier output, Cs: sense capacitor,
Cf: feedback capacitor, A0: dc gain, wt: angular gain-bandwidth product.
The film is a set of two-state regions with normally distributed coercive
voltages plus a linear dielectric. All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtr

pF = pC = 1e-12
# Rough film values, Hf0.5Zr0.5O2 with TaN electrodes
side, thickness = 10e-6, 10e-9
area = side**2
Ps = 0.20                      # C/m^2, equal to 20 uC/cm^2
eps_r, Vc_mean, Vc_width = 30.0, 1.0, 0.2
C_lin = const.epsilon_0 * eps_r * area / thickness
# Drive and circuit
V0, freq = 3.0, 1e3
Cs = Cf = Ccable = 100 * pF
A0, gbw = 1e5, 10e6
wt = 2 * np.pi * gbw
dV = 0.5e-3                    # voltage reading error


def F(V):
    return ndtr((V - Vc_mean) / Vc_width)


def film_charge(VF, Vp, scale=1.0):
    """Rising branch after cycling between -Vp and Vp."""
    return scale * (area * Ps * (2 * F(VF) - F(Vp)) + C_lin * VF)


def film_capacitance(VF):
    z = (VF - Vc_mean) / Vc_width
    density = np.exp(-z * z / 2) / (Vc_width * np.sqrt(2 * np.pi))
    return C_lin + 2 * area * Ps * density


def film_peak(Ctotal, scale=1.0):
    """Peak film voltage when a capacitor Ctotal is in series."""
    return brentq(lambda x: x + film_charge(x, x, scale) / Ctotal - V0,
                  0, V0, xtol=1e-14)


def integrate(rhs, start, f):
    half = 0.5 / f
    t = np.linspace(0, half, 4001)
    sol = solve_ivp(rhs, (0, half), start, method="Radau", t_eval=t,
                    rtol=1e-8, atol=1e-11, max_step=half / 500)
    assert sol.success
    return -V0 + 4 * V0 * f * t, sol.y


def run_st(Cc):
    X, rate = Cs + Cc, 4 * V0 * freq
    Vp = film_peak(X)

    def rhs(t, y):
        Cd = film_capacitance(-V0 + rate * t - y[0])
        return [Cd * rate / (Cd + X)]

    V, y = integrate(rhs, [-film_charge(Vp, Vp) / X], freq)
    return V, y[0], Vp


def run_vg(Cc, f):
    rate = 4 * V0 * f

    def mismatch(u):
        v = -u / A0
        return (film_charge(-V0 - v, V0) - Cc * v - Cf * (v - u)) / pC

    u0 = brentq(mismatch, 0, 1, xtol=1e-14)

    def rhs(t, y):
        v, u = y
        Cd = film_capacitance(-V0 + rate * t - v)
        du = -wt * v - wt / A0 * u
        return [(Cd * rate + Cf * du) / (Cd + Cc + Cf), du]

    V, y = integrate(rhs, [-u0 / A0, u0], f)
    return V, y[0], -Cf * y[1]


# Film law against an explicit ensemble, in an unsaturated and a full loop
rng = np.random.default_rng(4)
thresholds = rng.normal(Vc_mean, Vc_width, 400000)
for Vp in (1.15, 3.0):
    state = np.where(np.arange(thresholds.size) % 2, 1.0, -1.0)
    state[thresholds <= Vp] = 1
    state[thresholds <= Vp] = -1
    for V in (0.7, 0.9, 1.1):
        state[thresholds <= V] = 1
        model = 2 * F(V) - F(Vp)
        assert abs(state.mean() - model) < 0.01  # sampling noise

# Both circuits for three cables, from the differential equations
Q_target = film_charge(V0, V0)
results = {}
for Cc in (0.0, Ccable, 2 * Ccable):
    V, v, Vp = run_st(Cc)
    Q = film_charge(V - v, Vp)
    assert abs(v[-1] * (Cs + Cc) / film_charge(Vp, Vp) - 1) < 1e-5
    assert np.max(np.abs(Cs * v - Q * Cs / (Cs + Cc))) < 1e-5 * Q_target
    Vg, vg, read = run_vg(Cc, freq)
    Qg = film_charge(Vg - vg, V0)
    assert np.max(np.abs(Qg - (Cf + Cc) * vg - read)) < 1e-5 * Q_target
    assert abs(read[-1] / Q_target - 1) < 2e-4
    results[Cc] = (V, v, Vp, Vg, vg, read, Qg)
V, v, Vp, Vg, vg, read, Qg = results[Ccable]
st_read = Cs * v
Q_st = film_charge(Vp, Vp)

# Coercive voltage is preserved although the loop height is not
Vc_true = brentq(lambda x: film_charge(x, V0) / pC, 0, V0)
Vc_st = np.interp(0, st_read, V)
Vc_vg = np.interp(0, read, Vg)
assert abs(Vc_st - Vc_true) < 1e-3 and abs(Vc_vg - Vc_true) < 2e-3
rem_true = -film_charge(0.0, V0)
rem_st = -np.interp(0, V, st_read)
rem_vg = -np.interp(0, Vg, read)

# Virtual-node voltage: peak during switching, and end of the ramp
i_peak = film_capacitance(Vc_mean) * 4 * V0 * freq
v_peak_formula = i_peak / (Cf * wt)
assert abs(vg.max() / v_peak_formula - 1) < 0.02
v_end_formula = C_lin * 4 * V0 * freq / (Cf * wt) + read[-1] / Cf / A0
assert abs(vg[-1] / v_end_formula - 1) < 0.02
vg_error = np.max(np.abs(Qg - read)) / Q_target
dynamic_formula = (1 + Ccable / Cf) * i_peak / wt / Q_target
f_limit = freq * 0.01 / dynamic_formula
Vf, vf, rf = run_vg(Ccable, f_limit)
limit_error = np.max(np.abs(film_charge(Vf - vf, V0) - rf)) / Q_target
assert abs(limit_error / 0.01 - 1) < 0.02


# Linear nodal equations: finite-gain error and amplifier noise
def nodal(CF, Cc, Cfb, A, drive, noise):
    M = np.array([[CF + Cc + Cfb, -Cfb], [A, 1]], dtype=complex)
    return np.linalg.solve(M, [CF * drive, A * noise])


for CF, Cc, Cfb, A in ((3, 100, 100, 50), (20, 300, 40, 30 - 80j)):
    node, out = nodal(CF, Cc, Cfb, A, 1, 0)
    ratio = -Cfb * out / (CF * (1 - node))
    assert abs(ratio - 1 / (1 + (1 + Cc / Cfb) / A)) < 1e-10
    node, out = nodal(CF, Cc, Cfb, 1e9, 0, 1)
    assert abs(Cfb * out / (CF + Cc + Cfb) - 1) < 1e-6


# Best uncorrected Sawyer-Tower choice, full film model against formula
def best_st(scale):
    def error(logC):
        C = np.exp(logC)
        peak = film_peak(C + Ccable, scale)
        charge = film_charge(peak, peak, scale)
        reading = C * (charge / (C + Ccable) - dV)
        return (charge - reading) / charge
    opt = minimize_scalar(error, bounds=(np.log(1e-11), np.log(1e-6)),
                          method="bounded", options={"xatol": 1e-7})
    y = Ccable * dV / (scale * Q_target)
    formula = 2 * np.sqrt(y) - y
    X_formula = np.sqrt(Ccable * scale * Q_target / dV)
    assert abs(opt.fun / formula - 1) < 0.03   # back voltage lowers charge
    assert abs((np.exp(opt.x) + Ccable) / X_formula - 1) < 0.05
    return np.exp(opt.x), opt.fun


C_small, e_small = best_st(1)
C_large, e_large = best_st(100)
assert e_small > 5 * e_large
peak_small = film_peak(C_small + Ccable)
signal_small = film_charge(peak_small, peak_small) / (C_small + Ccable)
assumed_cable = 0.9 * Ccable
calibrated = (Cs + assumed_cable) * v[-1] / Q_st - 1

# Neglected effects; rough inputs
J_leak, E_break = 1.0, 4.5e8          # A/m^2, V/m
rho, t_metal, squares = 2e-6, 20e-9, 10
C_bridge, I_bias = 0.05 * pF, 10e-12
temperature, e_density, bandwidth = 300.0, 10e-9, 1e6
t_switch, cable_length, R_scope = 1e-7, 1.0, 10e6
R_lead = rho / t_metal * squares
e_rms = e_density * np.sqrt(bandwidth)
rate = 4 * V0 * freq
q_leak = J_leak * area * 0.5 / freq
q_thermal = np.sqrt(const.k * temperature * (Cs + Ccable))
delay = cable_length / (2 * const.c / 3)
assert V0 / thickness < E_break

print(f"Film: side {side*1e6:.0f} um, thickness {thickness*1e9:.0f} nm")
print(f"Ps {Ps*100:.0f} uC/cm2, relative permittivity {eps_r:.0f}")
print(f"Coercive voltage mean {Vc_mean:.1f} V, width {Vc_width:.1f} V")
print(f"Linear film capacitance {C_lin/pF:.3f} pF")
print(f"Drive amplitude {V0:.1f} V, frequency {freq/1e3:.1f} kHz")
print(f"Cs {Cs/pF:.0f} pF, Cf {Cf/pF:.0f} pF, cable {Ccable/pF:.0f} pF")
print(f"Amplifier dc gain {A0:.0e}, gain-bandwidth {gbw/1e6:.0f} MHz")
print(f"Full-drive peak film charge {Q_target/pC:.3f} pC")
print(f"Full-drive peak charge density {Q_target/area*100:.2f} uC/cm2")
print(f"ST sense voltage at peak {v[-1]*1e3:.2f} mV")
print(f"ST peak film voltage {Vp:.4f} V")
print(f"ST actual peak film charge {Q_st/pC:.3f} pC")
print(f"ST uncorrected peak reading {st_read[-1]/pC:.3f} pC")
print(f"ST error against full-drive charge "
      f"{100*(st_read[-1]/Q_target-1):.2f} %")
print(f"VG peak reading {read[-1]/pC:.4f} pC")
print(f"VG error at peak {100*(read[-1]/Q_target-1):.4f} %")
print(f"Remanent charge true, ST, VG: {rem_true/pC:.3f}, "
      f"{rem_st/pC:.3f}, {rem_vg/pC:.3f} pC")
print(f"Zero-charge voltage true, ST, VG: {Vc_true:.4f}, "
      f"{Vc_st:.4f}, {Vc_vg:.4f} V")
for Cc, r in results.items():
    print(f"Cable {Cc/pF:.0f} pF: ST reads {Cs*r[1][-1]/pC:.3f} pC, "
          f"VG reads {r[5][-1]/pC:.4f} pC")
print(f"ST error, cable assumed {assumed_cable/pF:.0f} pF: "
      f"{100*calibrated:.2f} %")
print(f"Peak film current {i_peak*1e6:.3f} uA")
print(f"VG largest node voltage {vg.max()*1e3:.4f} mV")
print(f"VG node voltage at drive peak {vg[-1]*1e6:.2f} uV")
print(f"VG largest charge error on branch {100*vg_error:.3f} %")
print(f"Drive frequency for 1 % VG error {f_limit/1e3:.2f} kHz")
print(f"Simulated VG error at that frequency {100*limit_error:.3f} %")
print(f"Voltage reading error {dV*1e3:.1f} mV")
print(f"Best ST sense capacitor {C_small*1e9:.2f} nF, "
      f"error {100*e_small:.2f} %")
print(f"ST signal with that capacitor {signal_small*1e3:.2f} mV")
print(f"100 times area: best Cs {C_large*1e9:.2f} nF, "
      f"error {100*e_large:.2f} %")
print(f"VG error from voltage reading {100*Cf*dV/Q_target:.3f} %")
print(f"Amplifier noise {e_rms*1e6:.1f} uV rms in {bandwidth/1e6:.0f} MHz")
print(f"Charge noise outside switching: ST {(Cs+Ccable)*e_rms*1e15:.3f} fC, "
      f"VG {(Cf+Ccable+C_lin)*e_rms*1e15:.3f} fC")
print(f"Leakage at {J_leak*1e-4:.0e} A/cm2, half cycle: "
      f"at most {q_leak/pC:.3f} pC")
print(f"Peak field {V0/thickness*1e-8:.1f} MV/cm, "
      f"rough breakdown {E_break*1e-8:.1f} MV/cm")
print(f"TaN resistivity {rho*1e8:.0f} uOhm cm, "
      f"thickness {t_metal*1e9:.0f} nm, {squares} squares")
print(f"TaN lead {R_lead:.0f} ohm, peak drop {R_lead*i_peak*1e3:.3f} mV")
print(f"Bridging {C_bridge/pF:.2f} pF adds {C_bridge*V0/pC:.3f} pC, "
      f"{100*C_bridge*V0/Q_target:.2f} % at peak")
print(f"Bias {I_bias*1e12:.0f} pA adds {I_bias/freq*1e15:.1f} fC per cycle")
print(f"Thermal charge noise scale at {temperature:.0f} K "
      f"{q_thermal*1e15:.2f} fC")
print(f"Switching time {t_switch*1e9:.0f} ns: "
      f"voltage shift {rate*t_switch*1e3:.2f} mV")
print(f"Cable {cable_length:.0f} m: delay {delay*1e9:.1f} ns, "
      f"voltage shift {rate*delay*1e3:.3f} mV")
print(f"Unbuffered {R_scope/1e6:.0f} Mohm scope: ST decay time "
      f"{R_scope*(Cs+Ccable)*1e3:.2f} ms, half cycle {0.5e3/freq:.2f} ms")
print("OK")
```

It prints:

```
Film: side 10 um, thickness 10 nm
Ps 20 uC/cm2, relative permittivity 30
Coercive voltage mean 1.0 V, width 0.2 V
Linear film capacitance 2.656 pF
Drive amplitude 3.0 V, frequency 1.0 kHz
Cs 100 pF, Cf 100 pF, cable 100 pF
Amplifier dc gain 1e+05, gain-bandwidth 10 MHz
Full-drive peak film charge 27.969 pC
Full-drive peak charge density 27.97 uC/cm2
ST sense voltage at peak 138.01 mV
ST peak film voltage 2.8620 V
ST actual peak film charge 27.602 pC
ST uncorrected peak reading 13.801 pC
ST error against full-drive charge -50.66 %
VG peak reading 27.9672 pC
VG error at peak -0.0057 %
Remanent charge true, ST, VG: 20.000, 9.869, 20.001 pC
Zero-charge voltage true, ST, VG: 0.9676, 0.9676, 0.9682 V
Cable 0 pF: ST reads 27.245 pC, VG reads 27.9680 pC
Cable 100 pF: ST reads 13.801 pC, VG reads 27.9672 pC
Cable 200 pF: ST reads 9.241 pC, VG reads 27.9664 pC
ST error, cable assumed 90 pF: -5.00 %
Peak film current 0.989 uA
VG largest node voltage 0.1577 mV
VG node voltage at drive peak 7.87 uV
VG largest charge error on branch 0.113 %
Drive frequency for 1 % VG error 8.88 kHz
Simulated VG error at that frequency 1.000 %
Voltage reading error 0.5 mV
Best ST sense capacitor 2.27 nF, error 8.28 %
ST signal with that capacitor 11.81 mV
100 times area: best Cs 23.55 nF, error 0.85 %
VG error from voltage reading 0.179 %
Amplifier noise 10.0 uV rms in 1 MHz
Charge noise outside switching: ST 2.000 fC, VG 2.027 fC
Leakage at 1e-04 A/cm2, half cycle: at most 0.050 pC
Peak field 3.0 MV/cm, rough breakdown 4.5 MV/cm
TaN resistivity 200 uOhm cm, thickness 20 nm, 10 squares
TaN lead 1000 ohm, peak drop 0.989 mV
Bridging 0.05 pF adds 0.150 pC, 0.54 % at peak
Bias 10 pA adds 10.0 fC per cycle
Thermal charge noise scale at 300 K 0.91 fC
Switching time 100 ns: voltage shift 1.20 mV
Cable 1 m: delay 5.0 ns, voltage shift 0.060 mV
Unbuffered 10 Mohm scope: ST decay time 2.00 ms, half cycle 0.50 ms
OK
```
